# The ground level and Balmer limits of Loudon's one-dimensional hydrogen atom: test program

```python
"""One-dimensional hydrogen with the cut-off potential V(x) = -1/(|x| + a).

Result under test (atomic units, E = -1/(2 nu^2), kappa = 1/nu, L = ln(1/a)):
  even ground level : E0/(-2 L^2) -> 1 as a -> 0, and more sharply
                      E0 = -2 w^2 - pi^2/3 + O(1/w), w = LambertW(exp(-gamma)/(4a))
  odd levels        : nu = n + 2a + ..., E = -1/(2 n^2) + 2a/n^3 + ...
  excited even      : nu = n + 1/L + ... (logarithmic approach)
Exact levels: zeros of W (odd) or W' (even) at z = 2a/nu, where
W(z) = z exp(-z/2) U(1-nu, 2, z) is the decaying Whittaker function.
"""
import numpy as np
import mpmath as mp
from numpy.polynomial import legendre as leg
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import digamma, exp1, eval_genlaguerre, lambertw

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10      # angstrom
GAMMA = float(np.euler_gamma)
mp.mp.dps = 25


def energy(nu):
    return -0.5 / nu**2


def whittaker(nu, z):
    return mp.exp(-z / 2) * z * mp.hyperu(1 - nu, 2, z)


def whittaker_slope(nu, z):
    u = mp.hyperu(1 - nu, 2, z)
    du = -(1 - nu) * mp.hyperu(2 - nu, 3, z)
    return mp.exp(-z / 2) * (u * (1 - z / 2) + z * du)


def exact_nu(a, parity, n):
    """Level with n < nu < n+1; n = 0 is the even ground level."""
    func = whittaker_slope if parity == "even" else whittaker
    low = 0.02 if n == 0 else n + 1e-7
    return brentq(lambda nu: float(func(nu, 2 * a / nu)), low, n + 1 - 1e-7,
                  xtol=1e-13)


def small_a_nu(a):
    """Ground level from the small-a form of the even condition."""
    return brentq(lambda nu: 0.5 / nu + np.log(2 * a / nu) + digamma(1 - nu)
                  + 2 * GAMMA, 1e-3, 1 - 1e-9, xtol=1e-14)


def finite_element_levels(a, parity, count, box=90.0, degree=10):
    """Diagonalize H on 0 < x < box with high-order graded elements."""
    n_edges = int(np.log(box / a) / np.log(1.5)) + 2
    edges = np.concatenate([[0.0], np.geomspace(a, box, n_edges)])
    nodes = -np.cos(np.pi * np.arange(degree + 1) / degree)
    coef = np.linalg.inv(leg.legvander(nodes, degree))
    q, wq = leg.leggauss(degree + 6)
    shape = leg.legval(q, coef).T
    slope = leg.legval(q, leg.legder(coef)).T
    size = degree * (len(edges) - 1) + 1
    ham, mass = np.zeros((size, size)), np.zeros((size, size))
    for k in range(len(edges) - 1):
        half = 0.5 * (edges[k + 1] - edges[k])
        x = edges[k] + half * (q + 1)
        part = slice(k * degree, (k + 1) * degree + 1)
        ham[part, part] += 0.5 * slope.T @ (slope * (wq / half)[:, None])
        ham[part, part] -= shape.T @ (shape * (wq * half / (x + a))[:, None])
        mass[part, part] += shape.T @ (shape * (wq * half)[:, None])
    keep = slice(0 if parity == "even" else 1, size - 1)
    ham, mass = ham[keep, keep], mass[keep, keep]
    shift = 2 * np.log(1 / a)**2 + 10      # makes ham + shift*mass positive
    inverse = eigh(mass, ham + shift * mass, eigvals_only=True)[::-1]
    return 1 / inverse[:count] - shift


def log_a_from_kappa(kappa):
    """Integrate f = u'/u inward in s = ln(x+a); f = 0 marks s = ln a."""
    def rhs(s, f):
        return [np.exp(s) * (kappa**2 - f[0]**2) - 2]

    def zero(s, f):
        return f[0]
    zero.terminal = True
    start = 40 / kappa
    sol = solve_ivp(rhs, (np.log(start), -2 * kappa - 50),
                    [-np.sqrt(kappa**2 - 2 / start)], method="DOP853",
                    events=zero, rtol=1e-11, atol=1e-11)
    return sol.t_events[0][0]


def trial_energy(kappa, a):
    """Mean energy of the trial function exp(-kappa |x|)."""
    t = 2 * kappa * a
    return 0.5 * kappa**2 - 2 * kappa * np.exp(t) * exp1(t)


# Small-z expansion of the Whittaker function and of its slope
for nu in (0.3, 2.6):
    g = float(mp.gamma(1 - nu))
    z = 1e-4
    bracket = np.log(z) + digamma(1 - nu) + 2 * GAMMA
    series = np.exp(-z / 2) * (1 - nu * z * (bracket - 1))
    assert abs(g * float(whittaker(nu, z)) - series) < 1e-6
    z = 1e-5
    bracket = np.log(z) + digamma(1 - nu) + 2 * GAMMA
    assert abs(g * float(whittaker_slope(nu, z)) + 0.5 + nu * bracket) < 1e-3

# Main case: exact conditions against direct diagonalization
a_main = 0.01 / BOHR
L_main = np.log(1 / a_main)
even_nu = np.array([exact_nu(a_main, "even", n) for n in range(3)])
odd_nu = np.array([exact_nu(a_main, "odd", n) for n in (1, 2)])
even_fe = finite_element_levels(a_main, "even", 3)
odd_fe = finite_element_levels(a_main, "odd", 2)
assert np.allclose(even_fe, energy(even_nu), rtol=1e-7, atol=0)
assert np.allclose(odd_fe, energy(odd_nu), rtol=1e-7, atol=0)
assert even_fe[0] < odd_fe[0] < even_fe[1] < odd_fe[1] < even_fe[2]
assert odd_fe[0] > -0.5
assert abs(log_a_from_kappa(1 / even_nu[0]) + L_main) < 1e-6

# Trial function: closed form against quadrature, and the upper bound
k_test = 3.0
integral = quad(lambda x: np.exp(-2 * k_test * x) / (x + a_main), 0, 1,
                points=[a_main, 0.1], epsabs=1e-12)[0]
integral += quad(lambda x: np.exp(-2 * k_test * x) / (x + a_main), 1, 15)[0]
assert abs(0.5 * k_test**2 - 2 * k_test * integral
           - trial_energy(k_test, a_main)) < 1e-7
best = minimize_scalar(lambda k: trial_energy(k, a_main), bounds=(0.1, 20),
                       method="bounded")
assert even_fe[0] < best.fun < 0

print(f"hartree = {HARTREE:.6f} eV, bohr = {BOHR:.8f} angstrom")
print(f"main case a = {a_main * BOHR:.2f} angstrom = {a_main:.6f} bohr, "
      f"L = {L_main:.4f}")
for i, nu in enumerate(even_nu):
    print(f"even level {i}: nu = {nu:.6f}, E = {energy(nu) * HARTREE:.4f} eV, "
          f"diagonalized {even_fe[i] * HARTREE:.4f} eV")
for i, nu in enumerate(odd_nu):
    print(f"odd level {i + 1}: nu = {nu:.6f}, E = {energy(nu) * HARTREE:.4f} eV, "
          f"diagonalized {odd_fe[i] * HARTREE:.4f} eV")
print(f"ground level, main case = {energy(even_nu[0]):.5f} hartree")
print(f"best exponential trial: kappa = {best.x:.4f} 1/bohr, "
      f"E = {best.fun * HARTREE:.4f} eV")

# Ground level against cutoff
print("ground level: a (angstrom), L, nu0, exact E0, small-a equation, "
      "-2L^2 (eV), ratio E0/(-2L^2)")
errors = []
for a_ang in (1e-1, 1e-2, 1e-3, 1e-4, 1e-8):
    a = a_ang / BOHR
    L = np.log(1 / a)
    nu0, nu_s = exact_nu(a, "even", 0), small_a_nu(a)
    if a_ang < 0.05:
        errors.append(abs(nu_s / nu0 - 1))
        assert errors[-1] < 2 * a / nu0     # neglected terms are of order z
    print(f"  {a_ang:.0e}  {L:.4f}  {nu0:.6f}  {energy(nu0) * HARTREE:.3f}  "
          f"{energy(nu_s) * HARTREE:.3f}  {-2 * L**2 * HARTREE:.3f}  "
          f"{energy(nu0) / (-2 * L**2):.4f}")
assert errors[-1] < 1e-5

# Extremely small cutoffs: ratio tends to 1, remainder tends to -pi^2/3
print("extreme cutoffs: kappa (1/bohr), log10(a/angstrom), L, w, "
      "ratio E0/(-2L^2), E0+2w^2 (eV)")
ratios, gaps = [], []
for kappa in (10.0, 50.0, 200.0, 1000.0):
    s = log_a_from_kappa(kappa)
    w = float(lambertw(np.exp(-GAMMA - s) / 4).real)
    e0 = -0.5 * kappa**2
    ratios.append(e0 / (-2 * s**2))
    gaps.append(abs(e0 + 2 * w**2 + np.pi**2 / 3))
    assert gaps[-1] * w < 3                 # remainder is of order 1/w
    print(f"  {kappa:.0f}  {s / np.log(10) + np.log10(BOHR):.3f}  {-s:.4f}  "
          f"{w:.4f}  {ratios[-1]:.4f}  {(e0 + 2 * w**2) * HARTREE:.3f}")
assert np.all(np.diff(ratios) > 0) and 0.95 < ratios[-1] < 1
assert np.all(np.diff(gaps) < 0) and gaps[-1] < 0.01
print(f"limit of E0+2w^2: -pi^2/3 hartree = {-np.pi**2 / 3 * HARTREE:.3f} eV")

# Odd levels: Balmer limit, linear shift, and its perturbative origin
print("odd levels: n, Balmer value, then exact E at a = 0.1, 0.01, 0.001, "
      "0.0001 angstrom (eV)")
for n in (1, 2, 3):
    levels = []
    for a_ang in (1e-1, 1e-2, 1e-3, 1e-4):
        a = a_ang / BOHR
        nu = exact_nu(a, "odd", n)
        levels.append(energy(nu))
    shift = levels[-1] - energy(n)
    assert abs((nu - n) / (2 * a) - 1) < 0.01
    assert abs(shift / (2 * a / n**3) - 1) < 0.01

    def reduced(x):
        return np.exp(-x / n) * eval_genlaguerre(n - 1, 1, 2 * x / n)
    mean = (quad(lambda x: reduced(x)**2, 0, 120, limit=200)[0]
            / quad(lambda x: (x * reduced(x))**2, 0, 120, limit=200)[0])
    assert abs(mean * n**3 / 2 - 1) < 1e-6
    print(f"  {n}  {energy(n) * HARTREE:.4f}  "
          + "  ".join(f"{e * HARTREE:.4f}" for e in levels))
    print(f"     shift at 0.0001 angstrom: exact {shift * HARTREE:.6f} eV, "
          f"2a/n^3 = {2 * a / n**3 * HARTREE:.6f} eV")

# Excited even levels: logarithmic approach
a = 1e-8 / BOHR
L = np.log(1 / a)
print("excited even levels at a = 1e-8 angstrom: n, nu-n, predicted nu-n, "
      "1/L, E (eV)")
for n in (1, 2):
    nu = exact_nu(a, "even", n)
    delta = nu - n
    inverse = L + np.log(n / 2) - 0.5 / n - digamma(n) - 2 * GAMMA
    assert abs(1 / delta - inverse) < 5 * delta     # remainder of order delta
    print(f"  {n}  {delta:.5f}  {1 / inverse:.5f}  {1 / L:.5f}  "
          f"{energy(nu) * HARTREE:.4f}")

print("all tests passed")
```

Printed output:

```
hartree = 27.211386 eV, bohr = 0.52917721 angstrom
main case a = 0.01 angstrom = 0.018897 bohr, L = 3.9687
even level 0: nu = 0.257423, E = -205.3170 eV, diagonalized -205.3170 eV
even level 1: nu = 1.312747, E = -7.8951 eV, diagonalized -7.8951 eV
even level 2: nu = 2.315195, E = -2.5383 eV, diagonalized -2.5383 eV
odd level 1: nu = 1.033066, E = -12.7487 eV, diagonalized -12.7487 eV
odd level 2: nu = 2.033126, E = -3.2915 eV, diagonalized -3.2915 eV
ground level, main case = -7.54526 hartree
best exponential trial: kappa = 2.5062 1/bohr, E = -195.2596 eV
ground level: a (angstrom), L, nu0, exact E0, small-a equation, -2L^2 (eV), ratio E0/(-2L^2)
  1e-01  1.6662  0.533163  -47.863  -56.662  -151.081  0.3168
  1e-02  3.9687  0.257423  -205.317  -197.117  -857.207  0.2395
  1e-03  6.2713  0.147304  -627.033  -617.424  -2140.420  0.2929
  1e-04  8.5739  0.097044  -1444.708  -1440.480  -4000.722  0.3611
  1e-08  17.7842  0.037603  -9622.260  -9622.252  -17212.808  0.5590
extreme cutoffs: kappa (1/bohr), log10(a/angstrom), L, w, ratio E0/(-2L^2), E0+2w^2 (eV)
  10  -3.918  8.3847  4.8436  0.3556  -83.804
  50  -13.370  30.1490  24.9679  0.6876  -87.302
  200  -46.555  106.5604  99.9918  0.8807  -88.957
  1000  -220.975  508.1765  499.9984  0.9681  -89.408
limit of E0+2w^2: -pi^2/3 hartree = -89.522 eV
odd levels: n, Balmer value, then exact E at a = 0.1, 0.01, 0.001, 0.0001 angstrom (eV)
  1  -13.6057  -9.1444  -12.7487  -13.5057  -13.5954
     shift at 0.0001 angstrom: exact 0.010246 eV, 2a/n^3 = 0.010284 eV
  2  -3.4014  -2.7555  -3.2915  -3.3889  -3.4001
     shift at 0.0001 angstrom: exact 0.001281 eV, 2a/n^3 = 0.001286 eV
  3  -1.5117  -1.3101  -1.4789  -1.5080  -1.5114
     shift at 0.0001 angstrom: exact 0.000380 eV, 2a/n^3 = 0.000381 eV
excited even levels at a = 1e-8 angstrom: n, nu-n, predicted nu-n, 1/L, E (eV)
  1  0.06169  0.06245  0.05623  -12.0704
  2  0.06188  0.06267  0.05623  -3.2003
all tests passed
```
